# End loss in random rod adsorption on a hard-ended terrace: test program

```python
"""Random sequential adsorption of unit rods on a terrace with hard ends.

Result under test: the mean jammed number M(L) approaches C*L - (1 - C),
    C = integral_0^inf beta(t) dt,
    beta(t) = exp(-2 * integral_0^t (1 - exp(-u))/u du).
L: terrace length in rod lengths.  M(L): mean number of rods at jamming.
r(L) = (M(L) + 1)/(L + 1): ratio whose limit is C.
M is built from its integral equation: M = 0 for L < 1, and
    M(L) = 1 + 2/(L-1) * integral_0^(L-1) M(y) dy  for L > 1.
"""
import math
import random
import numpy as np
import sympy as sp
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import exp1

# ---------- mean jammed number from the integral equation ----------
L_MAX = 16
pieces = [Chebyshev([0.0], domain=[0, 1])]   # pieces[n] holds M on [n, n+1]
area = 0.0                                   # integral of M from 0 to n-1
for n in range(1, L_MAX):
    primitive = pieces[n - 1].integ(lbnd=n - 1)
    pieces.append(Chebyshev.interpolate(
        lambda x: 1 + 2 * (area + primitive(x - 1)) / (x - 1),
        36, domain=[n, n + 1]))
    area += primitive(n)


def mean_number(length):
    return float(pieces[min(int(length), L_MAX - 1)](length))


def ratio(length):
    return (mean_number(length) + 1) / (length + 1)


def ratio_slope(n, x):
    """Derivative of r, taken from the piece on [n, n+1]."""
    return pieces[n].deriv()(x) / (x + 1) - (pieces[n](x) + 1) / (x + 1)**2


# ---------- Renyi's constant by quadrature ----------
def beta(t):
    return math.exp(-2 * (np.euler_gamma + math.log(t) + exp1(t)))


def beta_integral(s):
    """Integral of beta from s to infinity; t = 1/v is used beyond t = 1."""
    def far(v):
        return math.exp(-2 * (np.euler_gamma + exp1(1 / v)))
    total = quad(far, 0, min(1.0, 1 / s) if s > 0 else 1.0,
                 epsabs=1e-13, epsrel=1e-13)[0]
    if s < 1:
        total += quad(beta, s, 1, epsabs=1e-13, epsrel=1e-13)[0]
    return total


for t in (0.3, 2.0, 7.0):
    exponent = quad(lambda u: -math.expm1(-u) / u, 0, t)[0]
    assert abs(beta(t) - math.exp(-2 * exponent)) < 1e-10
C = beta_integral(0.0)


def asymptote(length):
    return C * length - (1 - C)


def error_bound(length):
    n = int(length)
    return (length + 1) * n / (n - 1) * 2**n / (3 * math.factorial(n))


# ---------- tests of the derivation ----------
# Every line a(L+1)-1 satisfies the integral equation.
a, x, y = sp.symbols("a x y", positive=True)
line = a * (y + 1) - 1
assert sp.expand(x * line.subs(y, x + 1) - x
                 - 2 * sp.integrate(line, (y, 0, x))) == 0

# The limit of r, from the integral equation alone, is the quadrature C.
assert abs(ratio(15.5) - C) < 1e-10

# Relation between the slope of r and its change over one rod length.


def contraction(z):
    return 2 * (z + 1) / (z * (z + 2))


for z in (1.4, 2.5, 4.3):
    slope = ratio_slope(int(z + 1), z + 1)
    assert abs(slope + contraction(z) * (ratio(z + 1) - ratio(z))) < 1e-10

# Largest slope in each unit interval, and its contraction.
largest = {n: float(np.max(np.abs(ratio_slope(n, np.linspace(n, n + 1, 1001)))))
           for n in range(2, 10)}
assert abs(largest[2] - 4 / 9) < 1e-10
for n in range(2, 9):
    assert largest[n + 1] <= contraction(n) * largest[n]
for n in range(2, 10):
    assert largest[n] <= 2**n * n / (3 * math.factorial(n + 1)) + 1e-10

# Explicit error bound on a dense set of lengths.
for length in np.linspace(2, 14, 601):
    assert abs(mean_number(length) - asymptote(length)) <= error_bound(length)

# Laplace transform of M(x+1): direct quadrature against the closed form.
nodes, weights = np.polynomial.legendre.leggauss(30)
for s in (1.5, 3.0):
    direct = 0.0
    for n in range(1, L_MAX):
        points = n + (nodes + 1) / 2
        direct += np.sum(weights / 2 * pieces[n](points)
                         * np.exp(-s * (points - 1)))
    closed = beta_integral(s) / (s**2 * beta(s))
    assert abs(direct / closed - 1) < 1e-7


# ---------- lattice version: rods cover k sites of a finite row ----------
def lattice_mean(sites, k):
    counts = [0.0] * (sites + 1)
    running = 0.0
    for n in range(k, sites + 1):
        running += counts[n - k]
        counts[n] = 1 + 2 * running / (n - k + 1)
    return counts[sites]


# ---------- example: a dimer row crossing a terrace of vicinal Si(001) ------
K_SITES, ROW_SITES = 5, 40
L = ROW_SITES / K_SITES
lattice_a = const.physical_constants["lattice parameter of silicon"][0] * 1e9
spacing = lattice_a / math.sqrt(2)           # nm, along a dimer row
row_pitch = 2 * spacing                      # nm, between dimer rows
rod = K_SITES * spacing
width = ROW_SITES * spacing
miscut = math.degrees(math.atan(lattice_a / 4 / width))

# Fine-lattice limit, with the first-order lattice error removed.
fine_limit = 2 * lattice_mean(16000, 2000) - lattice_mean(8000, 1000)
assert abs(fine_limit - mean_number(L)) < 1e-4

# Dose in adsorption attempts per rod length of one row.
pressure_torr, temperature, molar_mass = 0.1, 500.0, 300.0
sticking, pulse = 1e-3, 1.0
flux = pressure_torr * const.torr / math.sqrt(
    2 * math.pi * molar_mass * const.atomic_mass * const.k * temperature)
dose = flux * 1e-18 * rod * row_pitch * sticking * pulse

# Simulation over all open gaps at once, with a clock in units of dose.
rng = random.Random(12345)


def simulate(length, dose_limit):
    free = [length - 1]                      # allowed positions in each gap
    clock, number, late = 0.0, 0, 0
    while free:
        total = sum(free)
        clock += rng.expovariate(total)
        position = rng.random() * total
        index = 0
        while index < len(free) - 1 and position > free[index]:
            position -= free[index]
            index += 1
        gap = free.pop(index)
        for new_gap in (position, gap - position):
            if new_gap > 1:
                free.append(new_gap - 1)
        number += 1
        late += clock > dose_limit
    return number, late


RUNS = 40000
sample = np.array([simulate(L, dose) for _ in range(RUNS)], dtype=float)
sim_mean, late_mean = sample.mean(axis=0)
sim_err, late_err = sample.std(axis=0, ddof=1) / math.sqrt(RUNS)
assert abs(sim_mean - mean_number(L)) < 4 * sim_err
assert abs(sim_mean - C * L) > 20 * sim_err  # the end term is really needed

# Sizes of other neglected effects.
lattice_count = lattice_mean(ROW_SITES, K_SITES)
overhang_gain = mean_number(L + 1) - mean_number(L)
spread_mean = sum(pieces[n].integ(lbnd=n)(n + 1) for n in range(6, 10)) / 4
attempt_rate, hold_time, hop_probability = 1e13, 10.0, 0.01
barrier = (const.k * temperature / const.e
           * math.log(attempt_rate * hold_time / hop_probability))

# ---------- output ----------
M_L = mean_number(L)
print(f"Renyi constant C, quadrature: {C:.10f}")
print(f"limit of r, integral equation at L=15.5: {ratio(15.5):.10f}")
print(f"end term 1-C: {1 - C:.6f} rods")
print("L (rods) | M(L) | C*L-(1-C) | difference | error bound")
for length in (2, 3, 4, 5, 6, 8, 10):
    exact, approx = mean_number(length), asymptote(length)
    print(f"{length:2d} | {exact:.8f} | {approx:.8f} | "
          f"{exact - approx:+.2e} | {error_bound(length):.2e}")
print("largest |dr/dL| on [n,n+1], n=2..6: "
      + ", ".join(f"{largest[n]:.2e}" for n in range(2, 7)))
print("Example: vicinal Si(001)")
print(f"silicon lattice parameter: {lattice_a:.4f} nm")
print(f"site spacing along dimer row: {spacing:.4f} nm")
print(f"dimer row pitch: {row_pitch:.4f} nm")
print(f"rod length ({K_SITES} sites): {rod:.3f} nm")
print(f"terrace width ({ROW_SITES} sites): {width:.2f} nm")
print(f"single-layer step height: {lattice_a / 4:.4f} nm")
print(f"miscut angle, if all terraces are equally wide: {miscut:.3f} degrees")
print(f"terrace length L: {L:.1f} rod lengths")
print(f"mean jammed number M(L): {M_L:.5f} rods")
print(f"count without end term C*L: {C * L:.5f} rods")
print(f"end loss relative to C*L: {100 * (1 - C) / (C * L):.2f} %")
print(f"covered fraction M/L: {M_L / L:.4f}")
print(f"areal density on terrace: {M_L / (width * row_pitch):.4f} per nm2")
print(f"areal density, endless rows: {C / (rod * row_pitch):.4f} per nm2")
print(f"simulation, {RUNS} terraces: {sim_mean:.4f} +- {sim_err:.4f} rods")
print(f"fine-lattice limit of M(L): {fine_limit:.6f} rods")
print("Neglected effects")
print(f"discrete sites, jammed number: {lattice_count:.4f} rods")
print(f"discrete sites, change: {100 * (lattice_count / M_L - 1):+.2f} %")
print(f"half-rod overhang, if both edges descend: {overhang_gain:+.4f} rods")
print(f"same, change (not for a staircase): {100 * overhang_gain / M_L:+.2f} %")
print(f"pressure: {pressure_torr} Torr; temperature: {temperature:.0f} K")
print(f"molar mass: {molar_mass:.0f} g/mol; sticking: {sticking}; "
      f"pulse: {pulse:.0f} s")
print(f"impingement flux: {flux * 1e-18:.3e} per nm2 per s")
print(f"dose: {dose:.1f} attempts per rod length")
print(f"rods still missing after pulse, continuous positions only: {late_mean:.4f} +- {late_err:.4f}")
print(f"widths spread evenly over L=6..10, change in mean: "
      f"{spread_mean - M_L:+.1e} rods")
print(f"hopping: attempt rate {attempt_rate:.0e} per s, hold {hold_time:.0f} s,"
      f" hop probability {hop_probability}")
print(f"barrier needed against hopping: {barrier:.2f} eV")
print(f"close-packed ceiling for mobile rods, discrete sites: {math.floor(L)} rods")
print("success")
```

Running it gives:

```
Renyi constant C, quadrature: 0.7475979203
limit of r, integral equation at L=15.5: 0.7475979203
end term 1-C: 0.252402 rods
L (rods) | M(L) | C*L-(1-C) | difference | error bound
 2 | 1.00000000 | 1.24279376 | -2.43e-01 | 4.00e+00
 3 | 2.00000000 | 1.99039168 | +9.61e-03 | 2.67e+00
 4 | 2.74247043 | 2.73798960 | +4.48e-03 | 1.48e+00
 5 | 3.48508592 | 3.48558752 | -5.02e-04 | 6.67e-01
 6 | 4.23318710 | 4.23318544 | +1.66e-06 | 2.49e-01
 8 | 5.72838111 | 5.72838128 | -1.70e-07 | 2.18e-02
10 | 7.22357712 | 7.22357712 | +2.45e-10 | 1.15e-03
largest |dr/dL| on [n,n+1], n=2..6: 4.44e-01, 6.25e-02, 2.42e-03, 4.08e-04, 2.87e-05
Example: vicinal Si(001)
silicon lattice parameter: 0.5431 nm
site spacing along dimer row: 0.3840 nm
dimer row pitch: 0.7681 nm
rod length (5 sites): 1.920 nm
terrace width (40 sites): 15.36 nm
single-layer step height: 0.1358 nm
miscut angle, if all terraces are equally wide: 0.506 degrees
terrace length L: 8.0 rod lengths
mean jammed number M(L): 5.72838 rods
count without end term C*L: 5.98078 rods
end loss relative to C*L: 4.22 %
covered fraction M/L: 0.7160
areal density on terrace: 0.4855 per nm2
areal density, endless rows: 0.5069 per nm2
simulation, 40000 terraces: 5.7261 +- 0.0029 rods
fine-lattice limit of M(L): 5.728381 rods
Neglected effects
discrete sites, jammed number: 6.1305 rods
discrete sites, change: +7.02 %
half-rod overhang, if both edges descend: +0.7476 rods
same, change (not for a staircase): +13.05 %
pressure: 0.1 Torr; temperature: 500 K
molar mass: 300 g/mol; sticking: 0.001; pulse: 1 s
impingement flux: 9.070e+04 per nm2 per s
dose: 133.8 attempts per rod length
rods still missing after pulse, continuous positions only: 0.0216 +- 0.0007
widths spread evenly over L=6..10, change in mean: -1.8e-06 rods
hopping: attempt rate 1e+13 per s, hold 10 s, hop probability 0.01
barrier needed against hopping: 1.59 eV
close-packed ceiling for mobile rods, discrete sites: 8 rods
success
```
